# Spontaneous emission in a dielectric: virtual-cavity and real-cavity local fields: test program

```python
"""
Result under test: the radiative rate of a dipole emitter in a transparent host
of refractive index n, divided by its vacuum rate, is n * L**2, with
    L = (n^2 + 2) / 3            virtual cavity (undisturbed host)
    L = 3 n^2 / (2 n^2 + 1)      real cavity (small empty sphere)
L is the field acting on the emitter divided by the macroscopic field.
eps = n^2 is the relative permittivity. Lattice calculations use lattice
constant 1 and Gaussian units; the wave calculations use omega = c = 1.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import spherical_jn, spherical_yn


def virtual_factor(n):
    return (n**2 + 2) / 3


def real_factor(n):
    return 3 * n**2 / (2 * n**2 + 1)


def enhancement(n, factor):
    return n * factor(n)**2


n_host = 1.5
eps = n_host**2
L_virtual, L_real = virtual_factor(n_host), real_factor(n_host)
rate_virtual = enhancement(n_host, virtual_factor)
rate_real = enhancement(n_host, real_factor)


# Golden-rule sum over transverse plane waves in a periodic box.
# The delta function is replaced by a narrow normalized Gaussian.
def golden_rule_sum(n, width=0.05, box=30 * np.pi):
    k_axis = 2 * np.pi * np.arange(-30, 31) / box
    kx, ky, kz = np.meshgrid(k_axis, k_axis, k_axis, indexing="ij")
    k2 = kx**2 + ky**2 + kz**2
    keep = k2 > 0
    k2, kz = k2[keep], kz[keep]
    omega = np.sqrt(k2) / n
    line = np.exp(-(omega - 1)**2 / (2 * width**2))
    line /= width * np.sqrt(2 * np.pi)
    polarization_sum = 1 - kz**2 / k2
    field_squared = omega / (2 * n**2 * box**3)
    return 2 * np.pi * np.sum(field_squared * polarization_sum * line)


mode_vacuum = golden_rule_sum(1.0)
mode_host = golden_rule_sum(n_host)
mode_ratio = mode_host / mode_vacuum
assert abs(mode_ratio - n_host) < 2e-3
# The Gaussian average of omega^3 is 1 + 3 width^2.
assert abs(mode_vacuum / ((1 + 3 * 0.05**2) / (3 * np.pi)) - 1) < 2e-3


# Field of an infinite square sheet of unit dipoles normal to the sheet.
# The part beyond the summation disc is added as a continuum integral.
def sheet_field(height, shift=0.0, cutoff=200.0):
    axis = np.arange(-202, 203) + shift
    rho2 = axis[:, None]**2 + axis[None, :]**2
    r2 = rho2 + height**2
    keep = (rho2 < cutoff**2) & (r2 > 0)
    rho2, r2 = rho2[keep], r2[keep]
    direct = np.sum((2 * height**2 - rho2) / r2**2.5)
    tail = -2 * np.pi * cutoff**2 / (cutoff**2 + height**2)**1.5
    return direct + tail


# Self-consistent slab in a unit applied field normal to its faces.
alpha = 3 / (4 * np.pi) * (eps - 1) / (eps + 2)
layers, reach = 21, 6
on_site = [sheet_field(float(d)) for d in range(reach + 1)]
coupling = np.zeros((layers, layers))
for i in range(layers):
    for j in range(layers):
        if abs(i - j) <= reach:
            coupling[i, j] = on_site[abs(i - j)]
dipoles = np.linalg.solve(np.eye(layers) / alpha - coupling, np.ones(layers))
middle = layers // 2
macro_field = 1 - 4 * np.pi * dipoles[middle]
eps_lattice = 1 + 4 * np.pi * dipoles[middle] / macro_field
L_site = dipoles[middle] / alpha / macro_field
interstitial_field = 1.0
for d in range(reach):
    sheet = sheet_field(d + 0.5, shift=0.5)
    interstitial_field += sheet * (dipoles[middle - d] + dipoles[middle + 1 + d])
L_interstitial = interstitial_field / macro_field
assert abs(eps_lattice - eps) < 2e-3
assert abs(L_site - L_virtual) < 2e-3
assert abs(L_interstitial - L_virtual) < 2e-3


# A nonpolarizable emitter replacing the central point of a spherical cluster
# cut from a simple cubic lattice:
# ratio of the field at the vacancy to the local field in the full cluster.
def vacancy_ratio(radius):
    axis = np.arange(-radius, radius + 1)
    points = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
    points = points.reshape(3, -1).T.astype(float)
    points = points[np.sum(points**2, axis=1) <= radius**2]
    count = len(points)
    center = int(np.argmin(np.sum(points**2, axis=1)))
    delta = points[:, None, :] - points[None, :, :]
    r2 = np.sum(delta**2, axis=2)
    np.fill_diagonal(r2, 1.0)
    tensor = np.empty((count, 3, count, 3))
    for a in range(3):
        for b in range(3):
            block = 3 * delta[:, :, a] * delta[:, :, b] / r2**2.5
            if a == b:
                block -= r2**-1.5
            np.fill_diagonal(block, 0.0)
            tensor[:, a, :, b] = block
    tensor = tensor.reshape(3 * count, 3 * count)
    applied = np.tile([0.0, 0.0, 1.0], count)
    full = np.linalg.solve(np.eye(3 * count) / alpha - tensor, applied)
    full_field = full[3 * center + 2] / alpha
    others = np.ones(3 * count, dtype=bool)
    others[3 * center:3 * center + 3] = False
    reduced = tensor[np.ix_(others, others)]
    vacant = np.linalg.solve(np.eye(3 * count - 3) / alpha - reduced,
                             applied[others])
    vacancy_field = 1 + tensor[3 * center + 2, others] @ vacant
    return vacancy_field / full_field


ratio_small, ratio_large = vacancy_ratio(4), vacancy_ratio(6)
assert abs(ratio_small - ratio_large) < 3e-3
L_substitution = ratio_large * L_interstitial
rate_substitution = n_host * L_substitution**2
assert L_real < L_substitution < L_virtual


# Full-wave solution for a dipole at the centre of an empty sphere in the host.
def hankel(x, derivative=False):
    return (spherical_jn(1, x, derivative=derivative)
            + 1j * spherical_yn(1, x, derivative=derivative))


def radial_derivative(function, x):
    return function(x) + x * function(x, derivative=True)


def bessel(x, derivative=False):
    return spherical_jn(1, x, derivative=derivative)


def outgoing_flux(amplitude, n, radius=10.0):
    magnetic = amplitude * hankel(n * radius)
    slope = amplitude * radial_derivative(hankel, n * radius)
    electric = -1j * slope / (n**2 * radius)
    return (electric * np.conj(magnetic)).real * radius**2


def spherical_cavity_rate(n, size):
    matrix = np.array([
        [bessel(size), -hankel(n * size)],
        [radial_derivative(bessel, size),
         -radial_derivative(hankel, n * size) / n**2]], dtype=complex)
    source = -np.array([hankel(size), radial_derivative(hankel, size)])
    reflected, transmitted = np.linalg.solve(matrix, source)
    by_flux = outgoing_flux(transmitted, n) / outgoing_flux(1.0, 1.0)
    by_work = 1 + reflected.real
    return by_flux, by_work


wavelength_nm = 600.0
cavity_nm, large_cavity_nm = 0.4, 20.0
wave_small, _ = spherical_cavity_rate(
    n_host, 2 * np.pi * cavity_nm / wavelength_nm)
wave_large, work_large = spherical_cavity_rate(
    n_host, 2 * np.pi * large_cavity_nm / wavelength_nm)
assert abs(wave_small / rate_real - 1) < 5e-4
assert abs(wave_large / work_large - 1) < 1e-6
for n_test in (1.2, 2.0, 3.0):
    wave_test, _ = spherical_cavity_rate(n_test, 0.002)
    assert abs(wave_test / enhancement(n_test, real_factor) - 1) < 5e-4

# Algebraic comparison of the two factors.
e = sp.symbols("e", positive=True)
factor_ratio = ((e + 2) / 3) / (3 * e / (2 * e + 1))
assert sp.simplify(factor_ratio - 1 - 2 * (e - 1)**2 / (9 * e)) == 0

# Prolate empty cavity, aspect ratio 2, dipole along the long axis.
aspect = 2.0
ecc = np.sqrt(1 - 1 / aspect**2)
depolarization = (1 - ecc**2) / ecc**3 * (np.arctanh(ecc) - ecc)
L_prolate = eps / (eps - depolarization * (eps - 1))
rate_prolate = n_host * L_prolate**2


def surface_charge_field(z0):
    """Axial field of the cavity-wall charge, for unit macroscopic field."""
    def integrand(u):
        dz = z0 - aspect * np.cos(u)
        distance3 = (np.sin(u)**2 + dz**2)**1.5
        return 0.5 * np.sin(u) * np.cos(u) * dz / distance3
    wall_strength = -(1 - 1 / eps) * L_prolate
    return wall_strength * quad(integrand, 0, np.pi, epsabs=1e-11)[0]


for z_inside in (0.0, 0.7):
    assert abs(1 + surface_charge_field(z_inside) - L_prolate) < 1e-8

# Example: chosen round emitter parameters in a host resembling liquid benzene.
lifetime_vacuum_ns = 20.0
nonradiative_per_us = 20.0
radiative_per_us = 1000 / lifetime_vacuum_ns


def total_rate_ratio(factor):
    return ((factor * radiative_per_us + nonradiative_per_us)
            / (radiative_per_us + nonradiative_per_us))


red_shift_nm = 10.0
shift_factor = (wavelength_nm / (wavelength_nm + red_shift_nm))**3
warming_K, index_slope_per_K = 30.0, -6e-4
n_warm = n_host + warming_K * index_slope_per_K


def show(label, value, unit="(dimensionless)", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Host index, rough value for liquid benzene", n_host, digits=2)
show("Relative permittivity", eps)
show("Emission wavelength in vacuum", wavelength_nm, "nm", 0)
show("Chosen vacuum radiative lifetime", lifetime_vacuum_ns, "ns", 1)
show("Vacuum radiative rate", radiative_per_us, "per microsecond", 1)
show("Mode-sum rate ratio without local field", mode_ratio)
show("Virtual-cavity field factor", L_virtual)
show("Real-cavity field factor", L_real)
show("Virtual-cavity squared field factor", L_virtual**2)
show("Real-cavity squared field factor", L_real**2)
show("Virtual-cavity rate enhancement", rate_virtual)
show("Real-cavity rate enhancement", rate_real)
show("Virtual/real rate ratio", rate_virtual / rate_real)
show("Virtual-cavity radiative lifetime", lifetime_vacuum_ns / rate_virtual, "ns", 2)
show("Real-cavity radiative lifetime", lifetime_vacuum_ns / rate_real, "ns", 2)
show("Slab permittivity from point dipoles", eps_lattice)
show("Slab field factor at host site", L_site)
show("Slab field factor at interstitial centre", L_interstitial)
show("Finite-cluster estimate of substitution field factor", L_substitution)
show("Finite-cluster estimate of substitution enhancement", rate_substitution)
show("Chosen cavity radius", cavity_nm, "nm", 1)
show("Full-wave enhancement at that radius", wave_small)
show("Large comparison cavity radius", large_cavity_nm, "nm", 1)
show("Full-wave enhancement in large cavity", wave_large)
show("Elongated cavity aspect ratio", aspect, digits=1)
show("Elongated cavity depolarization factor", depolarization)
show("Elongated cavity field factor", L_prolate)
show("Elongated cavity enhancement", rate_prolate)
show("Chosen nonradiative rate", nonradiative_per_us, "per microsecond", 1)
show("Total decay-rate ratio, virtual cavity", total_rate_ratio(rate_virtual))
show("Total decay-rate ratio, real cavity", total_rate_ratio(rate_real))
show("Assumed solvent red shift", red_shift_nm, "nm", 1)
show("Rate multiplier from red shift", shift_factor)
show("Virtual enhancement with red shift", rate_virtual * shift_factor)
show("Real enhancement with red shift", rate_real * shift_factor)
show("Assumed warming", warming_K, "K", 0)
show("Rough index slope", index_slope_per_K, "per K", 4)
show("Index after warming", n_warm)
show("Virtual enhancement after warming", enhancement(n_warm, virtual_factor))
show("Real enhancement after warming", enhancement(n_warm, real_factor))
print("finished without a failed check")
```

Output:

```
Host index, rough value for liquid benzene: 1.50 (dimensionless)
Relative permittivity: 2.2500 (dimensionless)
Emission wavelength in vacuum: 600 nm
Chosen vacuum radiative lifetime: 20.0 ns
Vacuum radiative rate: 50.0 per microsecond
Mode-sum rate ratio without local field: 1.5000 (dimensionless)
Virtual-cavity field factor: 1.4167 (dimensionless)
Real-cavity field factor: 1.2273 (dimensionless)
Virtual-cavity squared field factor: 2.0069 (dimensionless)
Real-cavity squared field factor: 1.5062 (dimensionless)
Virtual-cavity rate enhancement: 3.0104 (dimensionless)
Real-cavity rate enhancement: 2.2593 (dimensionless)
Virtual/real rate ratio: 1.3325 (dimensionless)
Virtual-cavity radiative lifetime: 6.64 ns
Real-cavity radiative lifetime: 8.85 ns
Slab permittivity from point dipoles: 2.2500 (dimensionless)
Slab field factor at host site: 1.4167 (dimensionless)
Slab field factor at interstitial centre: 1.4167 (dimensionless)
Finite-cluster estimate of substitution field factor: 1.3106 (dimensionless)
Finite-cluster estimate of substitution enhancement: 2.5764 (dimensionless)
Chosen cavity radius: 0.4 nm
Full-wave enhancement at that radius: 2.2593 (dimensionless)
Large comparison cavity radius: 20.0 nm
Full-wave enhancement in large cavity: 2.1596 (dimensionless)
Elongated cavity aspect ratio: 2.0 (dimensionless)
Elongated cavity depolarization factor: 0.1736 (dimensionless)
Elongated cavity field factor: 1.1067 (dimensionless)
Elongated cavity enhancement: 1.8372 (dimensionless)
Chosen nonradiative rate: 20.0 per microsecond
Total decay-rate ratio, virtual cavity: 2.4360 (dimensionless)
Total decay-rate ratio, real cavity: 1.8995 (dimensionless)
Assumed solvent red shift: 10.0 nm
Rate multiplier from red shift: 0.9516 (dimensionless)
Virtual enhancement with red shift: 2.8648 (dimensionless)
Real enhancement with red shift: 2.1500 (dimensionless)
Assumed warming: 30 K
Rough index slope: -0.0006 per K
Index after warming: 1.4820 (dimensionless)
Virtual enhancement after warming: 2.8996 (dimensionless)
Real enhancement after warming: 2.2125 (dimensionless)
finished without a failed check
```
